**Decay of metal-induced gap states in a symmetric two-band semiconductor**

The program tests that the decay constant $\kappa(E)=\sqrt{M^2-E^2}/P$ is largest at midgap, $E=0$, where the two bands meet in a branch point at $k=iM/P$. Here $M$ is half the gap, $E$ the energy from midgap and $P$ the interband parameter; densities decay as $e^{-2\kappa x}$. It asserts that complex wavevectors found as matrix eigenvalues follow this law, and that a closed circuit in complex $k$ exchanges the bands when it encloses the branch point but not when a second, smaller-$\kappa$ circuit leaves it outside. It also asserts that the decay measured in a metal–semiconductor chain follows the lattice law and peaks at midgap, and that the formulas for unequal masses and for the sum over parallel wavevectors hold. For a gap of 0.75 eV and a mass of 0.045 $m_0$, the output gives a largest $\kappa$ of 0.471 nm⁻¹ and a density decay length of 1.06 nm. With the model metal, the density minimum lies 65 meV below midgap at 3 nm and approaches midgap with depth. The last part of the output sizes neglected effects, including band bending, heavy holes, temperature and tunnelling; these are estimates. The contact field and the tunnelling values assume full depletion, although electrons remain where the band edge lies below the Fermi level, and the tunnelling factor is a WKB exponential without image-force lowering.

## Numerical check

```python
# Result under test: in a symmetric two-band semiconductor the gap-state decay
# constant kappa(E) = sqrt(M^2 - E^2)/P is largest at midgap, E = 0, where the
# two sheets of E(k) meet in a branch point at k = i*M/P.
# M: half the gap (eV); E: energy from midgap (eV); P: interband parameter (eV nm);
# alpha: k^2 term common to both bands (eV nm^2), zero for equal masses.
# Amplitudes decay as exp(-kappa*x), densities as exp(-2*kappa*x). Lengths in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
ONE = np.eye(2, dtype=complex)
H2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18  # hbar^2/(2 m0), eV nm^2


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def band_parameters(gap, m_electron, m_hole):
    p = np.sqrt(gap * H2M / 2 * (1 / m_electron + 1 / m_hole))
    alpha = H2M / 2 * (1 / m_electron - 1 / m_hole)
    return p, alpha


def hamiltonian(k, half_gap, p, alpha=0.0):
    return alpha * k**2 * ONE + half_gap * SZ + p * k * SX


def kappa(energy, half_gap, p):
    return np.sqrt(half_gap**2 - energy**2) / p


def bands_exchange(center, radius, half_gap, p, alpha):
    """Follow one eigenvalue of H(k) around a closed circuit in complex k."""
    start = np.linalg.eigvals(hamiltonian(center + radius, half_gap, p, alpha))
    current = start[0]
    for angle in np.linspace(0, 2 * np.pi, 801)[1:]:
        k = center + radius * np.exp(1j * angle)
        values = np.linalg.eigvals(hamiltonian(k, half_gap, p, alpha))
        current = values[np.argmin(abs(values - current))]
    return abs(current - start[1]) < abs(current - start[0])


def last_real_energy(half_gap, p, alpha):
    """Largest kappa at which H(i*kappa) still has real energies."""
    low, high = 0.0, 3 * half_gap / p
    for _ in range(70):
        middle = (low + high) / 2
        values = np.linalg.eigvals(hamiltonian(1j * middle, half_gap, p, alpha))
        if max(abs(values.imag)) > 1e-6:
            high = middle
        else:
            low = middle
    values = np.linalg.eigvals(hamiltonian(1j * low, half_gap, p, alpha))
    return low, values.real.mean()


def metal_self_energy(energy, metal):
    site, hop, coupling = metal
    x = energy - site
    return coupling**2 * (x - 1j * np.sqrt(4 * hop**2 - x**2)) / (2 * hop**2)


def junction_ldos(energy, delta, t1, t2, metal, cells):
    """Site densities of states (1/eV) of a chain joined to a metal chain."""
    n = 2 * cells
    site = np.tile([delta, -delta], cells)
    hop = np.tile([t1, t2], cells)
    right = np.zeros(n + 1)
    for i in range(n - 1, 0, -1):
        right[i] = 1 / (energy - site[i] - hop[i]**2 * right[i + 1])
    sigma = metal_self_energy(energy, metal)
    first = 1 / (energy - site[0] - sigma - hop[0]**2 * right[1])
    steps = np.concatenate(([1.0], hop[:n - 1] * right[1:n]))
    green = first * np.cumprod(steps)
    return (abs(green)**2 * (-2 * sigma.imag) / (2 * np.pi)).reshape(cells, 2)


# Example inputs: round values in the regime of an n-type InGaAs contact
gap, mass, m_e_rough, m_lh_rough, m_hh_rough = 0.75, 0.045, 0.04, 0.05, 0.45
eps_r, barrier, doping_cm3, temperature = 14.0, 0.20, 5e18, 300.0
cell = 0.3
metal = (-1.0, 3.0, 2.0)  # site energy, hopping, coupling to semiconductor (eV)
M = gap / 2
P, _ = band_parameters(gap, mass, mass)
k_b = M / P

# Masses recovered from curvature of the real bands, equal and unequal cases
for me, mh in ((mass, mass), (m_e_rough, m_lh_rough)):
    p, alpha = band_parameters(gap, me, mh)
    h = 1e-3
    change = (np.linalg.eigvalsh(hamiltonian(h, M, p, alpha))
              - np.linalg.eigvalsh(hamiltonian(0.0, M, p, alpha))) / h**2
    assert np.allclose(change, [-H2M / mh, H2M / me], rtol=1e-4)
assert np.isclose(k_b, np.sqrt(mass * gap / (4 * H2M)), rtol=1e-12)

# Complex wavevectors obtained as matrix eigenvalues at fixed real energy
for energy in np.linspace(-0.95, 0.95, 15) * M:
    wavevectors = np.linalg.eigvals(SX @ (energy * ONE - M * SZ) / P)
    assert max(abs(wavevectors.real)) < 1e-9
    assert np.isclose(max(wavevectors.imag), kappa(energy, M, P), rtol=1e-9)

# Branch point: circuit exchanges bands only when it encloses i*M/P
p_as, alpha_as = band_parameters(gap, m_e_rough, m_lh_rough)
for p, alpha in ((P, 0.0), (p_as, alpha_as)):
    top = M / p
    assert bands_exchange(1j * top, 0.2 * top, M, p, alpha)
    assert not bands_exchange(0.5j * top, 0.2 * top, M, p, alpha)
k_sym, e_sym = last_real_energy(M, P, 0.0)
k_asym, e_asym = last_real_energy(M, p_as, alpha_as)
shift = -gap / 4 * (m_lh_rough - m_e_rough) / (m_lh_rough + m_e_rough)
assert np.isclose(k_sym, k_b, rtol=1e-8) and abs(e_sym) < 1e-8
assert np.isclose(k_asym, M / p_as, rtol=1e-8)
assert np.isclose(e_asym, shift, rtol=1e-7)

# Junction Green function against direct inversion, then its decay in depth
delta, t1, t2 = 0.3, 1.0, 0.6
test_metal = (-0.4, 1.5, 0.8)
n_sites = 60
h_chain = np.diag(np.tile([delta, -delta], 30)).astype(complex)
for i in range(n_sites - 1):
    h_chain[i, i + 1] = h_chain[i + 1, i] = t1 if i % 2 == 0 else t2
h_chain[0, 0] += metal_self_energy(0.13, test_metal)
full = np.linalg.inv(0.13 * np.eye(n_sites) - h_chain)
direct = -full.diagonal().imag[:20] / np.pi
recursive = junction_ldos(0.13, delta, t1, t2, test_metal, 30).ravel()[:20]
assert np.allclose(direct, recursive, rtol=1e-6, atol=0)


def measured_decay(energy):
    rho = junction_ldos(energy, delta, t1, t2, test_metal, 140).sum(axis=1)
    return np.log(rho[20] / rho[40]) / 40  # kappa times cell length


half_chain = np.sqrt(delta**2 + (t1 - t2)**2)
for energy in (-0.41, -0.12, 0.0, 0.21, 0.44):
    law = np.arccosh(1 + (half_chain**2 - energy**2) / (2 * t1 * t2))
    assert np.isclose(measured_decay(energy), law, rtol=1e-7)
peak = minimize_scalar(lambda e: -measured_decay(e), bounds=(-0.41, 0.44),
                       method="bounded", options={"xatol": 1e-9})
assert abs(peak.x) < 1e-5

# Conduction/valence weights at one position, from the example junction
hop = P / cell
for energy in (-0.2, 0.0, 0.175):
    rho = junction_ldos(energy, M, hop, hop, metal, 300)
    ratio = rho[20, 0] / np.sqrt(rho[19, 1] * rho[20, 1])
    assert np.isclose(ratio, (M + energy) / (M - energy), rtol=1e-7)


# Depth dependence of the energy at which the gap-state density is smallest
def log_density(energy, index):
    rho = junction_ldos(energy, M, hop, hop, metal, index + 200)
    return np.log(rho[index].sum())


def midgap_slope(index, h=1e-4):
    return (log_density(h, index) - log_density(-h, index)) / (2 * h)


slope = midgap_slope(10)
assert np.isclose(slope, midgap_slope(40), rtol=1e-6)
minima, predicted = {}, {}
for index in (10, 40, 400):
    found = minimize_scalar(lambda e: log_density(e, index),
                            bounds=(-0.6 * M, 0.6 * M), method="bounded",
                            options={"xatol": 1e-9})
    minima[index] = found.x
    predicted[index] = -slope * gap**2 / (8 * k_b * index * cell)
    assert abs(found.x) < 0.59 * M
errors = {i: abs(minima[i] / predicted[i] - 1) for i in minima}
# the law is the leading term in 1/depth, hence the 3 percent allowance
assert errors[400] < 0.03 and errors[400] < errors[40]

# Parallel wavevector: four-component Hamiltonian and quadrature
AX, AZ, BETA = np.kron(SX, SX), np.kron(SX, SZ), np.kron(SZ, ONE)
for energy, q in ((0.0, 0.3), (0.2, 0.5)):
    kz = np.linalg.eigvals(AZ @ (energy * np.eye(4) - M * BETA - P * q * AX) / P)
    expected = np.sqrt(kappa(energy, M, P)**2 + q**2)
    assert np.allclose(abs(kz.imag), expected, rtol=1e-6)
    assert max(abs(kz.real)) < 1e-6


def summed_density(x, energy):
    k0 = kappa(energy, M, P)
    return quad(lambda q: q * np.exp(-2 * x * np.sqrt(k0**2 + q**2)) / (2 * np.pi),
                0, 40 / x, epsabs=0, epsrel=1e-11, limit=200)[0]


def summed_rate(x, energy):
    k0 = kappa(energy, M, P)
    return 2 * k0 + 2 / x - 2 * k0 / (1 + 2 * k0 * x)


depth = 3.0
numeric_rates = []
for energy in (-0.3, -0.1, 0.0, 0.1, 0.3):
    k0 = kappa(energy, M, P)
    closed = np.exp(-2 * k0 * depth) * (1 + 2 * k0 * depth) / (8 * np.pi * depth**2)
    assert np.isclose(summed_density(depth, energy), closed, rtol=1e-8)
    h = 1e-3
    rate = np.log(summed_density(depth - h, energy)
                  / summed_density(depth + h, energy)) / (2 * h)
    assert np.isclose(rate, summed_rate(depth, energy), rtol=1e-5)
    numeric_rates.append(rate)
assert np.argmax(numeric_rates) == 2

# Sizes of neglected effects
kT = sc.k * temperature / sc.e
k_lattice = 2 / cell * np.arcsinh(cell * M / (2 * P))
gap_hot = gap - 0.3e-3 * 100  # rough gap shrinkage of 0.3 meV/K over 100 K
k_heavy = np.sqrt(m_hh_rough * M / H2M)
density = doping_cm3 * 1e-21  # per nm^3
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
fermi = np.sqrt(M**2 + (P * k_fermi)**2) - M
n_c = 2 * (mass * sc.m_e * sc.k * temperature / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
bending = barrier + fermi
eps = eps_r * sc.epsilon_0
width = np.sqrt(2 * eps * bending / (sc.e * doping_cm3 * 1e6)) * 1e9
field = 2 * bending / width  # V/nm
length_b = 1 / (2 * k_b)
drop = bending * (1 - (1 - length_b / width)**2)
image = sc.e / (16 * np.pi * eps * length_b * 1e-9)
exit_point = width * (1 - np.sqrt(fermi / bending))


def local_kappa(x):
    edge = bending * (1 - x / width)**2 - fermi
    return np.sqrt(max(edge * (gap - edge), 0.0)) / P


action = 2 * quad(local_kappa, 0, exit_point)[0]
assert bending < gap  # no energy window for interband tunnelling

print("INPUTS (rough typical values, n-type InGaAs contact regime)")
show("Gap", gap, "eV")
show("Symmetric band mass", mass, "m0")
show("Relative permittivity", eps_r)
show("Barrier, band edge above Fermi level at contact", barrier, "eV")
show("Donor density", doping_cm3, "cm^-3")
show("Temperature", temperature, "K")
show("Chain cell length", cell, "nm")
print(f"Model metal site energy, hopping, coupling: {metal} eV")
print("DECAY CONSTANTS")
show("hbar^2/(2 m0)", H2M, "eV nm^2")
show("Interband parameter P", P, "eV nm")
for energy in (0.0, M - barrier, 0.3):
    k0 = kappa(energy, M, P)
    print(f"E = {energy:.3f} eV: kappa = {k0:.4f} nm^-1, density length = "
          f"{1 / (2 * k0):.3f} nm, factor over 3 nm = {np.exp(-6 * k0):.4f}")
show("One-band parabola, kappa at midgap", np.sqrt(mass * M / H2M), "nm^-1", 4)
show("Conduction/valence weight ratio at contact Fermi level",
     (2 * M - barrier) / barrier, "", 4)
print("DENSITY MINIMUM WITH MODEL METAL")
show("Midgap slope of ln(density)", slope, "eV^-1", 4)
for index in (10, 40, 400):
    print(f"Depth {index * cell:.0f} nm: minimum at {1e3 * minima[index]:.2f} meV, "
          f"leading law {1e3 * predicted[index]:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"Rough electron, light-hole, heavy-hole masses: "
      f"{m_e_rough}, {m_lh_rough}, {m_hh_rough} m0")
show("Branch-point shift from unequal masses", 1e3 * e_asym, "meV", 4)
show("Largest kappa with unequal masses", k_asym, "nm^-1", 4)
show("Heavy-hole kappa at midgap, parabolic estimate", k_heavy, "nm^-1", 4)
show("Lattice change of largest kappa", 100 * (k_lattice / k_b - 1), "%", 3)
show("Thermal energy", 1e3 * kT, "meV", 4)
show("Change of kappa one thermal energy from midgap",
     100 * (kappa(kT, M, P) / k_b - 1), "%", 3)
show("Change of largest kappa at 400 K, fixed P", 100 * (gap_hot / gap - 1), "%", 3)
show("Midgap density decay rate at 3 nm, one wavevector", 2 * k_b, "nm^-1", 4)
show("Same rate summed over parallel wavevectors", summed_rate(3.0, 0.0), "nm^-1", 4)
show("Bulk Fermi level above band edge, zero temperature", fermi, "eV", 3)
show("Donor density / effective density of states", doping_cm3 / n_c, "", 3)
show("Band bending", bending, "eV", 3)
show("Depletion width", width, "nm", 3)
show("Field at contact", 10 * field, "MV/cm", 3)
show("Potential drop over midgap density length", 1e3 * drop, "meV", 3)
show("Image-force energy at that depth", 1e3 * image, "meV", 3)
show("Tunnelling distance at Fermi level", exit_point, "nm", 3)
show("Tunnelling exponent", action, "", 3)
show("Tunnelling factor exp(-exponent)", np.exp(-action), "", 2)
show("Gap minus band bending (positive: no interband window)", gap - bending, "eV", 3)
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values, n-type InGaAs contact regime)
Gap: 0.75 eV
Symmetric band mass: 0.045 m0
Relative permittivity: 14
Barrier, band edge above Fermi level at contact: 0.2 eV
Donor density: 5e+18 cm^-3
Temperature: 300 K
Chain cell length: 0.3 nm
Model metal site energy, hopping, coupling: (-1.0, 3.0, 2.0) eV
DECAY CONSTANTS
hbar^2/(2 m0): 0.0381 eV nm^2
Interband parameter P: 0.79687 eV nm
E = 0.000 eV: kappa = 0.4706 nm^-1, density length = 1.062 nm, factor over 3 nm = 0.0594
E = 0.175 eV: kappa = 0.4162 nm^-1, density length = 1.201 nm, factor over 3 nm = 0.0823
E = 0.300 eV: kappa = 0.2824 nm^-1, density length = 1.771 nm, factor over 3 nm = 0.1838
One-band parabola, kappa at midgap: 0.6655 nm^-1
Conduction/valence weight ratio at contact Fermi level: 2.75
DENSITY MINIMUM WITH MODEL METAL
Midgap slope of ln(density): 1.561 eV^-1
Depth 3 nm: minimum at -64.53 meV, leading law -77.75 meV
Depth 12 nm: minimum at -18.56 meV, leading law -19.44 meV
Depth 120 nm: minimum at -1.94 meV, leading law -1.94 meV
NEGLECTED EFFECTS
Rough electron, light-hole, heavy-hole masses: 0.04, 0.05, 0.45 m0
Branch-point shift from unequal masses: -20.83 meV
Largest kappa with unequal masses: 0.4677 nm^-1
Heavy-hole kappa at midgap, parabolic estimate: 2.105 nm^-1
Lattice change of largest kappa: -0.0829 %
Thermal energy: 25.85 meV
Change of kappa one thermal energy from midgap: -0.238 %
Change of largest kappa at 400 K, fixed P: -4 %
Midgap density decay rate at 3 nm, one wavevector: 0.9412 nm^-1
Same rate summed over parallel wavevectors: 1.362 nm^-1
Bulk Fermi level above band edge, zero temperature: 0.189 eV
Donor density / effective density of states: 20.9
Band bending: 0.389 eV
Depletion width: 11 nm
Field at contact: 0.709 MV/cm
Potential drop over midgap density length: 71.7 meV
Image-force energy at that depth: 24.2 meV
Tunnelling distance at Fermi level: 3.32 nm
Tunnelling exponent: 1.91
Tunnelling factor exp(-exponent): 0.15
Gap minus band bending (positive: no interband window): 0.361 eV
ALL CHECKS PASSED
```
